## Appendix: Response of the terrace-width distribution on vicinal Si(111)

**Question.** A model vicinal Si(111) surface carries parallel steps of one sign that cannot cross. How does the spread of its terrace widths respond when the step repulsion, the temperature or the miscut is changed, one at a time?

### Model and conventions

Let $l$ be the terrace width, $L$ its mean and $s=l/L$. Two steps a distance $l$ apart repel with energy $A/l^2$ per unit length, $A\ge 0$. With step stiffness $\tilde\beta$, the dimensionless repulsion is

$$\tilde A=\frac{A\tilde\beta}{(k_BT)^2}.$$

For long steps of small slope in equilibrium, the transfer matrix maps each step to a quantum particle in one dimension, with $k_BT$ in place of $\hbar$ and $\tilde\beta$ in place of the mass. The square of the ground state $\psi$ gives the position distribution.

For two steps close together at separation $r$, the leading terms are $\psi''=\tilde A\,\psi/r^2$. The trial form $\psi\propto r^{\rho/2}$ gives $\rho(\rho-2)/4=\tilde A$. Since $\psi$ must vanish at contact, the upper root applies:

$$\rho=1+\sqrt{1+4\tilde A}.$$

The generalized Wigner surmise adopts this exponent and assumes a Gaussian tail:

$$P(s)=a\,s^{\rho}e^{-bs^2}.$$

Normalization and unit mean fix

$$a=\frac{2b^{(\rho+1)/2}}{\Gamma\!\left(\frac{\rho+1}{2}\right)},\qquad b=\left[\frac{\Gamma\!\left(\frac{\rho}{2}+1\right)}{\Gamma\!\left(\frac{\rho+1}{2}\right)}\right]^2.$$

The second moment is $(\rho+1)/(2b)$, so the variance of $s$ is

$$\sigma^2=\frac{\rho+1}{2b}-1.$$

For comparison, hold both neighbours of one step fixed at distance $L$ from its mean position. To second order in its displacement $x$, the repulsion adds $6Ax^2/L^4$ per unit length. The harmonic ground state then gives, for $\tilde A>0$,

$$\sigma_G^2=\frac{1}{\sqrt{48\tilde A}}.$$

The reference state has $T=1100$ K and the assumed parameters $A=0.06$ eV nm, $\tilde\beta=0.3$ eV/nm and $L=10$ nm. Hence $\tilde A=2.00$ and $\rho=4.00$.

### Prediction by reasoning

Differentiating the variance gives

$$\frac{d\ln(1+\sigma^2)}{d\rho}=\frac{1}{\rho+1}-D,\qquad D=\psi_0\!\left(\tfrac{\rho}{2}+1\right)-\psi_0\!\left(\tfrac{\rho+1}{2}\right),$$

where $\psi_0$ is the digamma function. Its integral representation yields

$$D=\int_0^\infty\frac{e^{-(\rho+1)t/2}}{1+e^{-t/2}}\,dt>\frac{1}{\rho+1},$$

because the denominator is below 2 for $t>0$. The variance therefore falls as $\rho$, and with it $\tilde A$, rises. This fixes the signs:

1. **Doubling $A$** at fixed $T$, $\tilde\beta$ and $L$ doubles $\tilde A$. The distribution narrows.
2. **Heating to 1200 K** at fixed $A$, $\tilde\beta$ and $L$ lowers $\tilde A\propto T^{-2}$. The distribution broadens.
3. **Halving $L$**, which doubles the tangent of the miscut angle at fixed step height, leaves $\tilde A$ unchanged when $A$, $\tilde\beta$ and $T$ are fixed. The distribution of $s$ stays the same, while the standard deviation in length, $L\sigma$, halves.
4. **Removing the repulsion**, $A=0$, broadens the distribution. The ban on crossing remains and gives $\rho=2$, so the variance stays finite.

For small changes, the size follows from the logarithmic response

$$\kappa=\frac{d\ln\sigma^2}{d\ln\tilde A}=\frac{\rho(\rho-2)}{2(\rho-1)}\left(1+\frac{1}{\sigma^2}\right)\left(\frac{1}{\rho+1}-D\right).$$

At the reference state $\kappa=-0.277$, whereas the fixed-neighbour formula has $-1/2$. The logarithmic response to temperature is $-2\kappa=0.554$, against 1 for fixed neighbours.

Extending the local power law $\sigma^2\propto\tilde A^{\kappa}$ to the first two changes predicts a fall of 17.5 % on doubling $A$ and a rise of 4.94 % on heating.

### Calculation

Inserting each changed parameter into the full formulas gives:

| State | $\tilde A$ | $\rho$ | $\sigma^2$ | $\sigma_G^2$ | $L\sigma$ (nm) |
|---|---:|---:|---:|---:|---:|
| Reference | 2.00 | 4.00 | 0.104 | 0.102 | 3.23 |
| $A$ doubled | 4.01 | 5.13 | 0.0847 | 0.0721 | 2.91 |
| $T=1200$ K | 1.68 | 3.78 | 0.109 | 0.111 | 3.31 |
| $L$ halved | 2.00 | 4.00 | 0.104 | 0.102 | 1.62 |
| $A=0$ | 0 | 2 | 0.178 | no finite value | 4.22 |

Doubling $A$ lowers $\sigma^2$ by 18.9 %, while $\sigma_G^2$ falls by 29.3 %. Heating raises $\sigma^2$ by 4.81 % and $\sigma_G^2$ by 9.09 %.

Without repulsion, $b=4/\pi$ and

$$\sigma^2=\frac{3\pi}{8}-1,$$

which is 1.71 times the reference value. The fixed-neighbour expression instead diverges as $\tilde A\to0^+$, since its harmonic restoring force vanishes.

At the reference state the two variances differ by 2.34 % of $\sigma^2$, yet their responses to $A$ and $T$ differ. Near $\rho=4$, a match of the variances at one state therefore does not imply a match of their changes.